# How vibrationally excited nitrogen refills the electron distribution near 2–4 eV: test program

```python
# Result under test: vibrationally excited molecules refill the electron energy
# distribution f in the resonance window because superelastic collisions return
# electrons upward. For locally constant coefficients, s = -f'/f obeys
#     A s^2 = q (1-exp(-s w)) (x0-x1 exp(s w)),
# A = (E/N)^2 energy/(3 sigma_m), q = energy*sigma_vib, w = vibrational quantum,
# x0, x1 = lower and upper level fractions, x1/x0 = exp(-w/Tv).
# Energies are in eV, cross sections in angstrom^2, E/N in V angstrom^2.
# f is normalized by integral f sqrt(energy) d(energy) = 1.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

quantum = 0.29
electronic_quanta = 25
electronic_loss = electronic_quanta * quantum
centre, width, peak = 2.4, 0.6, 3.0
sigma_m = 20.0
electronic_scale = 2.0
field_td = 40.0
td_to_va2 = 1e-21 * 1e20
vib_kelvin = 4000.0
gas_kelvin, pressure_torr = 500.0, 1.0
kelvin_to_ev = const.k / const.e


def sigma_vib(energy):
    return peak * np.exp(-0.5 * ((energy - centre) / width) ** 2)


def q_vib(energy):
    return energy * sigma_vib(energy)


def q_electronic(energy):
    return electronic_scale * np.maximum(energy - electronic_loss, 0.0)


def heating(td):
    return lambda energy: (td * td_to_va2) ** 2 * energy / (3 * sigma_m)


def fractions(kelvin):
    ratio = np.exp(-quantum / (kelvin * kelvin_to_ev))
    return 1 / (1 + ratio), ratio / (1 + ratio)


def solve(heat, channels, cells=20):
    """Channels: (loss in quanta, q function, downward weight, upward weight)."""
    h = quantum / cells
    size = 60 * cells
    energy = (np.arange(size) + 0.5) * h
    matrix = np.zeros((size, size))
    i = np.arange(size - 1)
    a = heat((i + 1) * h) / h**2
    matrix[i, i] -= a
    matrix[i, i + 1] += a
    matrix[i + 1, i + 1] -= a
    matrix[i + 1, i] += a
    for quanta, q_function, down, up in channels:
        jump = quanta * cells
        j = np.arange(jump, size)
        q = q_function(energy[j])
        matrix[j, j] -= q * down
        matrix[j - jump, j] += q * down
        matrix[j - jump, j - jump] -= q * up
        matrix[j, j - jump] += q * up
    matrix[0] = np.sqrt(energy) * h
    right = np.zeros(size)
    right[0] = 1.0
    return energy, np.linalg.solve(matrix, right)


def log_spline(solution):
    energy, f = solution
    keep = energy < 12.0
    return CubicSpline(energy[keep], np.log(np.maximum(f[keep], 1e-40)))


def value(solution, energy):
    return float(np.exp(log_spline(solution)(energy)))


def depletion(solution):
    return value(solution, 4.0) / value(solution, 2.0)


def mean_energy(solution):
    energy, f = solution
    return np.sum(energy**1.5 * f) * (energy[1] - energy[0])


def law_slope(a, q, down, up, outflow=0.0):
    def mismatch(s):
        pair = (1 - np.exp(-s * quantum)) * (down - up * np.exp(s * quantum))
        return a * s - outflow - q * pair / s
    return brentq(mismatch, 1e-6, 50.0)


electronic = (electronic_quanta, q_electronic, 1.0, 0.0)


def plasma(td, down, up, cells=20):
    return solve(heating(td), [(1, q_vib, down, up), electronic], cells)


x0, x1 = fractions(vib_kelvin)
ratio = x1 / x0
tv = vib_kelvin * kelvin_to_ev

# Reciprocity from a coupled two-channel square well, in atomic units.
hartree = const.physical_constants["Hartree energy in eV"][0]
channel_energy = np.array([centre, centre - quantum]) / hartree
k = np.sqrt(2 * channel_energy)
radius = 3.0
well = np.array([[-0.5, 0.1], [0.1, -0.4]])
kappa2, vectors = np.linalg.eigh(2 * (np.diag(channel_energy) - well))
kappa = np.sqrt(kappa2)
log_derivative = vectors @ np.diag(kappa / np.tan(kappa * radius)) @ vectors.T
outgoing = np.diag(np.exp(1j * k * radius) / np.sqrt(k))
incoming = outgoing.conj()
wave = np.diag(1j * k)
s_matrix = np.linalg.solve(log_derivative @ outgoing - wave @ outgoing,
                           log_derivative @ incoming + wave @ incoming)
sigma_up = np.pi * abs(s_matrix[1, 0]) ** 2 / k[0] ** 2
sigma_down = np.pi * abs(s_matrix[0, 1]) ** 2 / k[1] ** 2
reciprocity = channel_energy[1] * sigma_down / (channel_energy[0] * sigma_up)
assert np.allclose(s_matrix.conj().T @ s_matrix, np.eye(2), atol=1e-10)
assert abs(s_matrix[1, 0]) > 1e-4 and abs(reciprocity - 1) < 1e-8

# Slope law against numerical solutions with constant coefficients.
a_centre = heating(field_td)(centre)
q_centre = q_vib(centre)
uniform_slopes = []
for a, down, up in [(a_centre, 1.0, 0.0), (a_centre, x0, x1), (0.01, x0, x1)]:
    test = solve(lambda e, a=a: a + 0 * e,
                 [(1, lambda e: q_centre + 0 * e, down, up)])
    found = np.log(value(test, 10 * quantum) / value(test, 20 * quantum))
    found /= 10 * quantum
    expected = law_slope(a, q_centre, down, up)
    assert abs(found / expected - 1) < 2e-3
    uniform_slopes.append(found)
assert uniform_slopes[2] < 1 / tv
assert abs(uniform_slopes[2] * tv - 1) < 0.05
# The short expansion is checked where slope times quantum is small.
small_a = 100 * a_centre
short = quantum * q_centre * (x0 - x1) / (small_a + quantum**2 * q_centre / 2)
assert abs(short / law_slope(small_a, q_centre, x0, x1) - 1) < 1e-3

# Cold gas, excited gas, and controls that separate the causes.
cold = plasma(field_td, 1.0, 0.0)
warm = plasma(field_td, x0, x1)
no_return = plasma(field_td, x0, 0.0)
no_vibration = solve(heating(field_td), [electronic])
refill = depletion(warm) / depletion(cold)
refill_no_return = depletion(no_return) / depletion(cold)
assert depletion(no_vibration) > 2 * depletion(cold)
assert refill > 1.3 * refill_no_return > 1.3
assert value(warm, 3.0) > value(cold, 3.0)
assert value(warm, 4.0) > value(cold, 4.0)
coarse = plasma(field_td, x0, x1, cells=10)
assert abs(depletion(coarse) / depletion(warm) - 1) < 0.01


def flux_budget(solution, down, up):
    """Fluxes across the resonance centre by quadrature of a spline."""
    spline = log_spline(solution)
    f_centre = np.exp(spline(centre))
    slope = -float(spline(centre, 1))
    u = np.linspace(centre, centre + quantum, 401)
    inelastic = np.trapezoid(q_vib(u) * down * np.exp(spline(u)), u) \
        if hasattr(np, "trapezoid") else \
        np.trapz(q_vib(u) * down * np.exp(spline(u)), u)
    integrate = np.trapezoid if hasattr(np, "trapezoid") else np.trapz
    returned = integrate(q_vib(u) * up * np.exp(spline(u - quantum)), u)
    u = np.linspace(electronic_loss, centre + electronic_loss, 2001)
    to_electronic = integrate(q_electronic(u) * np.exp(spline(u)), u)
    field = a_centre * slope * f_centre
    assert abs((field + returned) / (inelastic + to_electronic) - 1) < 0.01
    law = law_slope(a_centre, q_centre, down, up, to_electronic / f_centre)
    # The law neglects the variation of slope and q over one quantum.
    assert abs(law / slope - 1) < 0.20
    return slope, law, field, inelastic, returned, to_electronic


cold_budget = flux_budget(cold, 1.0, 0.0)
warm_budget = flux_budget(warm, x0, x1)

# Energy supplied by the field against the energy taken by collisions.
energy, f = warm
h = energy[1] - energy[0]
power = np.sum(heating(field_td)(energy) * -np.gradient(f, h)) * h
cells = 20
inelastic_rate = np.sum(x0 * q_vib(energy[cells:]) * f[cells:]) * h
return_rate = np.sum(x1 * q_vib(energy[cells:]) * f[:-cells]) * h
electronic_rate = np.sum(q_electronic(energy) * f) * h
vib_power = quantum * (inelastic_rate - return_rate)
electronic_power = electronic_loss * electronic_rate
assert abs((vib_power + electronic_power) / power - 1) < 0.01
event_return = return_rate / inelastic_rate

# Dependence on vibrational temperature and on field.
temperatures = [2000.0, 4000.0, 6000.0]
temperature_refills = [depletion(plasma(field_td, *fractions(t)))
                       / depletion(cold) for t in temperatures]
assert np.all(np.diff(temperature_refills) > 0)
fields = [40.0, 20.0, 10.0]
pair_returns = []
for td in fields:
    result = plasma(td, x0, x1)
    pair_returns.append(ratio * value(result, centre - quantum)
                        / value(result, centre))
assert np.all(np.diff(pair_returns) > 0) and pair_returns[-1] < 1

# Equally spaced ladder with the same cross section for every one-quantum step,
# then added two-quantum transitions of half strength.
ladder = plasma(field_td, 1.0, ratio)
ladder_refill = depletion(ladder) / depletion(cold)
assert 1 < ladder_refill < refill


def two_quantum(up):
    return solve(heating(field_td), [
        (1, q_vib, 1.0, up),
        (2, lambda e: 0.5 * q_vib(e), 1.0, up**2), electronic])


two_quantum_refill = depletion(two_quantum(ratio)) / depletion(two_quantum(0.0))


def simulate(solution, down, up, seed):
    """Particle simulation with null collisions; no expansion in angle."""
    rng = np.random.default_rng(seed)
    count, warmup, samples = 8000, 1200, 1800
    grid, dist = solution
    weight = np.maximum(dist, 0) * np.sqrt(grid)
    start = rng.choice(grid, size=count, p=weight / weight.sum())
    mu = 2 * rng.random(count) - 1
    vz = np.sqrt(start) * mu
    vp = np.sqrt(start * (1 - mu**2))
    max_energy = 30.0
    max_rate = sigma_m * np.sqrt(max_energy)
    push = 0.5 * field_td * td_to_va2
    histogram, cosine = np.zeros(310), np.zeros(310)
    total_energy, losses, gains = 0.0, 0, 0
    for step in range(warmup + samples):
        vz = vz + push * rng.exponential(1 / max_rate, count)
        e = vz**2 + vp**2
        assert e.max() < max_energy
        speed = np.sqrt(e)
        pick = rng.random(count) * max_rate / speed
        edge1 = np.where(e > quantum, down * sigma_vib(e), 0.0)
        edge2 = edge1 + up * q_vib(e + quantum) / e
        edge3 = edge2 + q_electronic(e) / e
        hit = pick < sigma_m
        loss = hit & (pick < edge1)
        gain = hit & (pick >= edge1) & (pick < edge2)
        excite = hit & (pick >= edge2) & (pick < edge3)
        if step >= warmup:
            index = (e * 10).astype(int)
            histogram += np.bincount(index, minlength=310)
            cosine += np.bincount(index, weights=vz / speed, minlength=310)
            total_energy += e.sum()
            losses += loss.sum()
            gains += gain.sum()
        after = e - quantum * loss + quantum * gain - electronic_loss * excite
        new_speed = np.sqrt(np.maximum(after, 0.0))
        mu = 2 * rng.random(count) - 1
        vz = np.where(hit, new_speed * mu, vz)
        vp = np.where(hit, new_speed * np.sqrt(1 - mu**2), vp)
    window = histogram[38:42].sum() / histogram[18:22].sum()
    mean_cosine = cosine[22:26].sum() / histogram[22:26].sum()
    return window, total_energy / (count * samples), mean_cosine, gains / losses


def window_ratio(solution):
    grid, dist = solution
    step = grid[1] - grid[0]
    edges = np.arange(len(grid) + 1) * step
    total = np.concatenate([[0.0], np.cumsum(dist * np.sqrt(grid)) * step])
    c = np.interp([1.8, 2.2, 3.8, 4.2], edges, total)
    return (c[3] - c[2]) / (c[1] - c[0])


mc_cold = simulate(cold, 1.0, 0.0, 11)
mc_warm = simulate(warm, x0, x1, 12)
anisotropy = [field_td * td_to_va2 * b[0] / sigma_m
              for b in (cold_budget, warm_budget)]
for solution, mc, first in zip((cold, warm), (mc_cold, mc_warm), anisotropy):
    # Tolerances allow for the two-term truncation and sampling noise.
    assert abs(np.log(mc[0] / window_ratio(solution))) < 0.40
    assert abs(mc[1] / mean_energy(solution) - 1) < 0.10
    assert abs(mc[2] / (first / 3) - 1) < 0.25
assert abs(mc_warm[3] - event_return) < 0.06
mc_refill = mc_warm[0] / mc_cold[0]
window_refill = window_ratio(warm) / window_ratio(cold)

# Sizes of neglected drags relative to the net vibrational drag at the centre.
nitrogen_mass = 28.0 * const.atomic_mass
net_drag = quantum * peak * (x0 - x1)
recoil = 2 * const.m_e / nitrogen_mass * centre * sigma_m / net_drag
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
ionization, coulomb_log = 1e-6, 10.0
electron_drag = ionization * 4 * np.pi * coulomb_log * coulomb**2
electron_drag /= 2 * centre * net_drag
density = pressure_torr * const.torr / (const.k * gas_kelvin)
field_v_cm = field_td * 1e-21 * density / 100

print(f"Pressure {pressure_torr:.1f} Torr; gas temperature {gas_kelvin:.0f} K")
print(f"Reduced field {field_td:.0f} Td; electric field {field_v_cm:.2f} V/cm")
print(f"Vibrational temperature {vib_kelvin:.0f} K = {tv:.4f} eV")
print(f"Quantum w {quantum:.2f} eV; electronic loss {electronic_loss:.2f} eV")
print(f"Resonance centre {centre:.1f} eV; Gaussian width {width:.1f} eV")
print(f"Peak vibrational cross section {peak:.1f} angstrom^2")
print(f"Momentum-transfer cross section {sigma_m:.1f} angstrom^2")
print(f"Electronic cross-section scale {electronic_scale:.1f} angstrom^2")
print(f"Level fractions x0 {x0:.4f}, x1 {x1:.4f}; ratio r {ratio:.4f}")
print(f"At centre: A {a_centre:.3f} eV^3 angstrom^2")
print(f"At centre: q {q_centre:.3f} eV angstrom^2")
print(f"Reciprocity ratio from scattering {reciprocity:.8f}")
print(f"Uniform-model slope, cold {uniform_slopes[0]:.3f} 1/eV")
print(f"Uniform-model slope, excited {uniform_slopes[1]:.3f} 1/eV")
print(f"Uniform slope at A=0.01 eV^3 angstrom^2 {uniform_slopes[2]:.3f} 1/eV")
print(f"Zero-field limit 1/Tv {1 / tv:.3f} 1/eV")
for point in (2.0, 3.0, 4.0):
    print(f"f({point:.0f} eV): cold {value(cold, point):.5f}, "
          f"excited {value(warm, point):.5f} eV^-3/2")
print(f"f(4)/f(2), no vibrational collisions {depletion(no_vibration):.4f}")
print(f"f(4)/f(2), cold {depletion(cold):.4f}; excited {depletion(warm):.4f}")
print(f"Refill factor {refill:.3f}")
print(f"Refill factor, superelastic collisions off {refill_no_return:.3f}")
print(f"Mean energy: cold {mean_energy(cold):.3f}, "
      f"excited {mean_energy(warm):.3f} eV")
for name, b in (("cold", cold_budget), ("excited", warm_budget)):
    print(f"Slope at centre, {name}: full {b[0]:.3f}, law {b[1]:.3f} 1/eV")
    print(f"Fluxes/inelastic, {name}: field {b[2] / b[3]:.4f}, "
          f"return {b[4] / b[3]:.4f}, electronic {b[5] / b[3]:.4f}")
print(f"Excited-gas power shares: vibration {vib_power / power:.4f}, "
      f"electronic {electronic_power / power:.4f}")
for t, result in zip(temperatures, temperature_refills):
    print(f"Refill factor at Tv {t:.0f} K: {result:.3f}")
for td, result in zip(fields, pair_returns):
    print(f"Pair return/inelastic ratio at {td:.0f} Td: {result:.4f}")
print(f"Refill factor, ladder with equal cross sections {ladder_refill:.3f}")
print(f"Refill factor, ladder plus two-quantum {two_quantum_refill:.3f}")
print(f"f1/f0 at centre: cold {anisotropy[0]:.3f}, excited {anisotropy[1]:.3f}")
print(f"Mean cosine, particles: cold {mc_cold[2]:.3f}, excited {mc_warm[2]:.3f}")
print(f"Mean energy, particles: cold {mc_cold[1]:.3f}, "
      f"excited {mc_warm[1]:.3f} eV")
print(f"Window refill: two-term {window_refill:.2f}, particles {mc_refill:.2f}")
print(f"All-energy return/inelastic events: two-term {event_return:.3f}, "
      f"particles {mc_warm[3]:.3f}")
print(f"Elastic recoil drag / net vibrational drag at centre {recoil:.4f}")
print(f"Ionization degree {ionization:.1e}; Coulomb logarithm {coulomb_log:.0f}")
print(f"Electron-electron drag / net vibrational drag at centre {electron_drag:.4f}")
print("OK")
```

It prints:

```
Pressure 1.0 Torr; gas temperature 500 K
Reduced field 40 Td; electric field 7.73 V/cm
Vibrational temperature 4000 K = 0.3447 eV
Quantum w 0.29 eV; electronic loss 7.25 eV
Resonance centre 2.4 eV; Gaussian width 0.6 eV
Peak vibrational cross section 3.0 angstrom^2
Momentum-transfer cross section 20.0 angstrom^2
Electronic cross-section scale 2.0 angstrom^2
Level fractions x0 0.6987, x1 0.3013; ratio r 0.4311
At centre: A 0.640 eV^3 angstrom^2
At centre: q 7.200 eV angstrom^2
Reciprocity ratio from scattering 1.00000000
Uniform-model slope, cold 2.362 1/eV
Uniform-model slope, excited 0.889 1/eV
Uniform slope at A=0.01 eV^3 angstrom^2 2.803 1/eV
Zero-field limit 1/Tv 2.901 1/eV
f(2 eV): cold 0.15298, excited 0.17416 eV^-3/2
f(3 eV): cold 0.01665, excited 0.06782 eV^-3/2
f(4 eV): cold 0.00779, excited 0.04244 eV^-3/2
f(4)/f(2), no vibrational collisions 0.5519
f(4)/f(2), cold 0.0509; excited 0.2437
Refill factor 4.785
Refill factor, superelastic collisions off 1.897
Mean energy: cold 1.364, excited 2.517 eV
Slope at centre, cold: full 2.461, law 2.409 1/eV
Fluxes/inelastic, cold: field 1.0256, return 0.0000, electronic 0.0257
Slope at centre, excited: full 1.020, law 1.004 1/eV
Fluxes/inelastic, excited: field 0.5053, return 0.5779, electronic 0.0832
Excited-gas power shares: vibration 0.5239, electronic 0.4761
Refill factor at Tv 2000 K: 2.339
Refill factor at Tv 4000 K: 4.785
Refill factor at Tv 6000 K: 6.411
Pair return/inelastic ratio at 40 Td: 0.5792
Pair return/inelastic ratio at 20 Td: 0.7500
Pair return/inelastic ratio at 10 Td: 0.9064
Refill factor, ladder with equal cross sections 3.712
Refill factor, ladder plus two-quantum 6.526
f1/f0 at centre: cold 0.492, excited 0.204
Mean cosine, particles: cold 0.167, excited 0.068
Mean energy, particles: cold 1.378, excited 2.541 eV
Window refill: two-term 4.87, particles 4.48
All-energy return/inelastic events: two-term 0.547, particles 0.547
Elastic recoil drag / net vibrational drag at centre 0.0054
Ionization degree 1.0e-06; Coulomb logarithm 10
Electron-electron drag / net vibrational drag at centre 0.0157
OK
```
